# Why the Dubinin-Radushkevich equation fails at zero pressure

## One site, one molecule

Take a single adsorption site that is either empty or holds one molecule, in equilibrium with an ideal vapour at pressure $p$ and temperature $T$. The statistical weight of the occupied state is proportional to $p$. Write it as $p/p_1$, with the empty state given weight 1. The mean occupation is then

$$
\langle N\rangle=\frac{p/p_1}{1+p/p_1}=\frac{p}{p_1+p},
\qquad
\frac{\langle N\rangle}{p}=\frac{1}{p_1+p}\longrightarrow\frac{1}{p_1}\quad(p\to0).
$$

This is the Langmuir isotherm, and $p_1$ is the pressure of half filling. At low pressure, halving the pressure halves the occupation. The finite limit of uptake divided by pressure is the Henry constant.

The Dubinin-Radushkevich (DR) equation, used to analyse micropore filling, behaves differently. It reads

$$
W=W_0\,e^{-(A/E)^2},\qquad A=kT\ln\frac{p_s}{p},
$$

where $W$ is the adsorbed volume, counted at liquid density, $W_0$ the micropore volume, $p_s$ the saturation pressure and $E$ a characteristic energy. In the algebra $kT$ is treated as one energy, in hartree like the others; numbers are given in eV. Define

$$
x=\ln\frac{p_s}{p},\qquad b=\frac{E}{kT},\qquad \theta=\frac{W}{W_0}.
$$

Then $A/E=x/b$. Since $1/p=e^{x}/p_s$,

$$
\frac{W}{p}=\frac{W_0}{p_s}\,e^{\,x-x^2/b^2}.
$$

Zero pressure means $x\to\infty$. The quadratic term wins, and $W/p\to0$.

It is tempting to accept DR at zero pressure because $W$ itself vanishes there, as it should. But it vanishes too fast. For any power $m>0$, $W/p^m$ is proportional to $e^{mx-x^2/b^2}$, which also tends to zero, so DR falls below every power of the pressure.

## Where DR turns over

The exponent $x-x^2/b^2$ has derivative $1-2x/b^2$. Hence $W/p$ has its maximum at

$$
x^*=\frac{b^2}{2},\qquad p^*=p_s e^{-b^2/2},\qquad
\left(\frac Wp\right)_{\max}=\frac{W_0}{p_s}e^{b^2/4},
$$

because $x^*-x^{*2}/b^2=b^2/2-b^2/4$. The same point appears in the logarithmic slope. As $d\ln p=-dx$,

$$
\frac{d\ln W}{d\ln p}=-\frac{d}{dx}\left(-\frac{x^2}{b^2}\right)=\frac{2x}{b^2}.
$$

The slope is 1 at $p^*$ and grows without bound below it. Henry's law requires it to return to 1.

For numbers, take a microporous film exposed to toluene vapour, with rough inputs $T=298$ K, $p_s=28$ Torr and $E=0.10$ eV. Then $kT=0.02568$ eV, $b=0.10/0.02568=3.894$ and $x^*=3.894^2/2=7.58$. The turnover lies at $p^*=28\times5.1\times10^{-4}=0.014$ Torr, or 1.9 Pa.

## The counter-example: many Langmuir sites

A film has many different sites. Label each by an energy $\epsilon$ such that it half fills at $p_s e^{-\epsilon/kT}$. This $\epsilon$ is a free energy measured from the saturated liquid, so it includes entropy. Let the sites be independent, with normalized density

$$
f(\epsilon)=\frac{2\epsilon}{E^2}e^{-\epsilon^2/E^2},\qquad \epsilon\ge0 .
$$

Suppose first that each site fills as a sharp step at its half-filling pressure. At pressure $p$ the filled sites are those with $\epsilon>kTx=A$, so

$$
\theta=\int_A^\infty f(\epsilon)\,d\epsilon
=\left[-e^{-\epsilon^2/E^2}\right]_A^\infty=e^{-A^2/E^2}.
$$

This is the DR equation. At finite temperature, however, a one-molecule site fills smoothly. With $t=\epsilon/E$, the Langmuir occupation is $1/(1+e^{x-bt})$, and

$$
\theta=\int_0^\infty\frac{2t\,e^{-t^2}}{1+e^{x-bt}}\,dt .
$$

Multiply by $e^x$, and multiply numerator and denominator of the integrand by $e^{bt-x}$:

$$
e^x\theta=\int_0^\infty\frac{2t\,e^{-t^2+bt}}{1+e^{bt-x}}\,dt .
$$

As $x$ grows, the denominator decreases towards 1 for every $t$, so the integral rises steadily to

$$
J=\int_0^\infty 2t\,e^{-t^2+bt}\,dt .
$$

To evaluate it, write $2t=(2t-b)+b$. The first part is a total derivative:

$$
\int_0^\infty(2t-b)e^{-t^2+bt}dt=\left[-e^{-t^2+bt}\right]_0^\infty=1 .
$$

In the second, complete the square, $-t^2+bt=b^2/4-(t-b/2)^2$, and set $s=t-b/2$:

$$
b\,e^{b^2/4}\int_{-b/2}^{\infty}e^{-s^2}ds
=\frac{\sqrt\pi}{2}\,b\,e^{b^2/4}\left[1+\operatorname{erf}\frac b2\right].
$$

Therefore

$$
K_H\equiv\lim_{p\to0}\frac Wp=\frac{W_0}{p_s}J,\qquad
J=1+\frac{\sqrt\pi}{2}\,b\,e^{b^2/4}\left[1+\operatorname{erf}\frac b2\right].
$$

The same distribution of sites gives zero or a finite Henry constant according to how each site fills. The fault lies in the sharp step. Far below the half-filling pressure of a site, the step sets its occupation to zero, while the true occupation is small and proportional to $p$. At very low pressure the sum of these small occupations is almost the whole uptake.

For the example, $J=306$ and $K_H/W_0=306/28=10.9$ Torr$^{-1}$, or $0.082$ Pa$^{-1}$. The maximum of $W/(W_0p)$ in DR with the same $E$ is 1.58 Torr$^{-1}$, smaller by a factor 6.9. For large $b$ this factor tends to $\sqrt\pi\,b$, as the formula for $J$ shows.

There is a limit in which the step becomes right. At fixed $A$, let $kT\to0$ with the site energies held fixed. The occupation $1/(1+e^{(A-\epsilon)/kT})$ becomes a step and DR is recovered for this distribution. Taking $p\to0$ at fixed $T>0$ is a different limit, and there DR fails.

## Why a straight DR plot proves little

DR predicts that $\ln W$ is linear in $x^2$. The Langmuir-site isotherm, which obeys Henry's law, was sampled at 25 points equally spaced in $x$ for $p/p_s$ between 0.001 and 0.1, and fitted by an unweighted straight line in this plot. The fit has $R^2=0.9999$. It returns $E=0.119$ eV instead of 0.10 eV, and 0.84 of the true $W_0$. The line is straight, but both parameters are shifted.

The shift can be traced. Let $S(t)=e^{-t^2}$ for $t\ge0$ and $S=1$ for $t<0$, and let $F(t)=1/(1+e^{x-bt})$. Since $2te^{-t^2}=-S'$, integration by parts gives

$$
\theta=F(0)+\int_0^\infty S\,F'\,dt=\int_{-\infty}^{\infty}S(t)F'(t)\,dt ,
$$

where $F(0)=\int_{-\infty}^0F'\,dt$ was used. The function $F'$ is a symmetric peak of unit area at $t=x/b$, with a width of order $1/b$. Thus $\theta$ is the DR curve smoothed over this width. To leading order in the width, smoothing changes a function in the direction of its second derivative, here $S''=(4t^2-2)e^{-t^2}$. This is negative for $t<1/\sqrt2$ and positive beyond. Smoothing should lower the filling at high pressure and raise it at low pressure. The width is not small at $b=3.9$, so this argument fixes the direction and not the size; the actual change of sign lies at $t=0.76$, or $p/p_s\approx0.05$. The signs agree:

| $p/p_s$ | Langmuir sites | DR, same $E$ |
|---|---|---|
| 0.1 | 0.665 | 0.705 |
| 0.01 | 0.310 | 0.247 |
| 0.001 | 0.091 | 0.043 |

A fit absorbs this tilt into a larger $E$ and a smaller $W_0$. The turnover of the fitted curve moves to $6.4\times10^{-4}$ Torr, far below the lower edge of the window at $0.001\times28=0.028$ Torr. Inside the window $W/p$ rises as the pressure falls, both for the fit and for the sites, so the failure of DR does not show there.

Extrapolation brings it out. At $p=10^{-6}$ Torr, $x=17.15$, and the fitted equation gives

$$
\theta_{\rm fit}=0.842\,\exp\left[-\left(\frac{17.15\times0.02568}{0.1187}\right)^2\right]\approx8.8\times10^{-7},
$$

while the sites hold $1.09\times10^{-5}$, which is 12 times more. At $10^{-9}$ Torr the fit gives $1.4\times10^{-12}$ and the sites $1.09\times10^{-8}$, a factor of about 7600. These factors depend on the fit window: fits over $p/p_s$ from $10^{-4}$ to 0.1 and from 0.01 to 0.2 give 9 and 19 at $10^{-6}$ Torr, and about 3900 and 18000 at $10^{-9}$ Torr. Between these two pressures the sites keep $\theta/p$ at 10.9 Torr$^{-1}$ to three figures. The fit lets it fall from 0.88 to 0.0014 Torr$^{-1}$.

## The general statement

The conclusion does not depend on the chosen sites. Consider a pore of finite volume with these properties:

- the molecules are classical and rigid, do not dissociate, and are in equilibrium with an ideal vapour;
- the pore holds at most $M$ molecules, and their total potential energy is bounded below;
- a single molecule has a region of nonzero volume in which its wall potential $U$ is finite.

Then, at any $T>0$, $\langle N\rangle/p$ has a finite and positive limit as $p\to0$. DR, whose limit is zero, cannot hold down to zero pressure.

**Proof.** Let $Z_N$ be the configuration integral of $N$ molecules in the pore,

$$
Z_N=\frac1{N!}\int e^{-U_N/kT}\,d^3r_1\cdots d^3r_N,\qquad Z_0=1,
$$

with an average over orientations understood. Here $U_N$ includes the wall and the mutual interactions. The momentum factors are the same in pore and vapour, and are absorbed in the activity $z$. The grand sum and the mean number are

$$
\Xi=\sum_{N=0}^{M}z^NZ_N,\qquad
\langle N\rangle=\frac1\Xi\sum_{N=1}^{M}N z^NZ_N .
$$

To fix $z$, apply the same convention to an ideal gas in a volume $V$. There $Z_N=V^N/N!$, so $\Xi=e^{zV}$, and $pV=kT\ln\Xi=kTzV$. Hence $z=p/kT$.

All $Z_N$ are finite, because the energy is bounded below and the volume is finite. Dividing by $z$,

$$
\frac{\langle N\rangle}{z}=\frac{Z_1+2zZ_2+\dots+Mz^{M-1}Z_M}{1+zZ_1+\dots+z^MZ_M}\longrightarrow Z_1 ,
$$

and therefore

$$
\lim_{p\to0}\frac{\langle N\rangle}{p}=\frac{1}{kT}\int e^{-U(\mathbf r)/kT}\,d^3r .
$$

The integral is finite by the lower bound on $U$, and positive because the integrand is positive on a region of nonzero volume. A film with a finite number of independent pores has the sum of their limits. Multiplying by the liquid volume per molecule turns $\langle N\rangle$ into $W$. This completes the proof.

Interactions between molecules enter through $Z_2$, at order $p^2$ in $\langle N\rangle$. They can change the isotherm strongly at finite pressure but not its Henry constant.

The limit also gives the model value of $K_H$ a physical reading. If the filled pore has a rough density of 5.7 molecules per nm$^3$, then $K_H/W_0=10.9$ Torr$^{-1}$ corresponds to a pore average of $e^{-U/kT}$ equal to $1.9\times10^6$. A uniform well of depth $kT\ln(1.9\times10^6)=0.37$ eV would give the same average at this temperature. This is an equivalent depth, not the binding energy of the site model. A uniform well has a heat of adsorption equal to its depth plus $kT$, here 0.40 eV, while the site model gives 0.61 eV in the Henry regime (the heat is derived below; the heat of vaporization is taken as 0.39 eV).

## What the slope may and may not do

Differentiate $\langle N\rangle$ with $z\,d/dz$, which equals $p\,d/dp$ at fixed $T$. The derivative of the numerator gives $\langle N^2\rangle$, and that of $1/\Xi$ gives $-\langle N\rangle^2$. Hence

$$
\frac{d\ln\langle N\rangle}{d\ln p}=\frac{\langle N^2\rangle-\langle N\rangle^2}{\langle N\rangle}.
$$

Since $N\le M$, we have $\langle N^2\rangle\le M\langle N\rangle$, and the slope cannot exceed $M$. At zero pressure only $N=0$ and $N=1$ matter, for which $N^2=N$, and the slope tends to 1. The DR slope $2x/b^2$ passes every bound $M$.

A slope above 1 at finite pressure is not by itself a contradiction. On a lattice of $3\times4$ equal sites with $\epsilon=0.10$ eV and a nearest-neighbour attraction of 0.065 eV, a sum over all occupations gives a slope as high as 5.3. By $x=25$ it has returned to 1. For independent Langmuir sites, in contrast, $W/p$ never rises with pressure, so the slope never exceeds 1. The turnover of DR at $p^*$ therefore contradicts independent sites, while its zero limit contradicts the general theorem.

## The heat of adsorption

The heat at fixed loading shows the same defect. For an ideal vapour, with $\beta=1/kT$, it is $q=-(\partial\ln p/\partial\beta)_W$. Insert $\ln p=\ln p_s-x$. The first term gives the heat of vaporization $L$, with the liquid volume neglected, so

$$
q=L+\left(\frac{\partial x}{\partial\beta}\right)_W .
$$

In DR with $E$ and $W_0$ independent of temperature, fixed $W$ means fixed $A=x/\beta$. Thus $\partial x/\partial\beta=A$ and $q=L+A$, which diverges as $p\to0$. In the Henry regime of the site model, $\theta=e^{-x}J$ gives $x=\ln J-\ln\theta$. With site energies independent of temperature,

$$
\left(\frac{\partial x}{\partial\beta}\right)_W=\frac{d\ln J}{d\beta}
=\frac{\int\epsilon f e^{\beta\epsilon}d\epsilon}{\int f e^{\beta\epsilon}d\epsilon},
$$

a finite mean energy. At $10^{-9}$ Torr the DR excess over $L$ is $0.02568\times24.06=0.62$ eV, against 0.22 eV for the sites.

## Real low-k films

The example resembles ellipsometric porosimetry of a microporous organosilicate film with toluene near room temperature. The inputs are rough, and $E$ varies with pore size and surface chemistry. The isotherm is a model, not a measurement. Real molecules attract one another, which breaks the assumption of independent sites. On a 12-site lattice with energies spread as in $f$, held fixed and averaged over 20 random arrangements, an attraction of 0.065 eV multiplies the uptake at $p^*$ by 4.6. Single arrangements scatter by about 1.3, so this average is uncertain by about 0.3; 1000 arrangements give 4.1. The factor also depends on the lattice: on a long strip where every site has four neighbours it is about 17, and the lattice is nearly full. The model is thus not quantitative near $p^*$. At $10^{-6}$ Torr the same attraction adds only 0.015 % on this lattice, whose twelve energies stop at 0.18 eV. For sites drawn independently from the full $f$, the leading relative increase is the mean number of neighbours, $34/12$, times $\theta\,(e^{w/kT}-1)$, where $w=0.065$ eV is the attraction. With $\theta=1.09\times10^{-5}$ this is about 0.04 %, which is still negligible.

The value of $K_H$ depends on rare strong sites. Removing those above 0.25 eV, 0.19 % of the total, and renormalizing the rest lowers $K_H$ by 32 %. Warming by 1 K lowers it by 7.6 % at fixed site energies. Vapour non-ideality, measured by the second virial term at $p_s$, is about 0.4 %. None of these makes $K_H$ zero. Slow equilibration and swelling of the film are not sized here.

For trace solvent in vacuum, a DR fit made at higher pressure is therefore no basis for an equilibrium estimate. If equilibrium is reached and the molecules stay intact, $K_H$ is found by measuring down to pressures where $W/p$ has become constant. In the site model this is far below the fit window: $W/p$ is still 10 % under its limit at $10^{-4}$ Torr and 2.5 % under it at $10^{-5}$ Torr.

## When Henry's law itself fails

If a molecule splits into two like fragments that move apart on a surface treated as infinite, equilibrium makes the activity of each fragment proportional to $\sqrt p$. The leading uptake is then proportional to $\sqrt p$, and $W/p$ diverges. (On a finite surface the fragments arrive in pairs, and $W/p$ levels off at a large value once the mean number of pairs is far below one.) An idealized site distribution with no upper energy can do the same: for a tail $f\propto e^{-\epsilon/E_1}$ with $E_1\ge kT$, the integral of $fe^{\epsilon/kT}$ diverges. In both cases the ratio goes to infinity, not to the zero that DR predicts. The numerical output below lists the values for the example.

## Numbers as computed

```
Temperature (rough input): 298 K
Saturation pressure (rough input): 28 Torr
Characteristic energy E (rough input): 0.10 eV
Heat of vaporization (rough input): 0.39 eV
Filled-pore density (rough input): 5.7 per nm^3
Thermal energy kT: 0.02568 eV
b = E/kT: 3.8941
x at maximum of DR W/p: 7.582
p* at maximum of DR W/p: 0.01427 Torr
p* converted: 1.902 Pa
p*/ps: 5.095e-04
DR maximum of W/(W0 p): 1.582 1/Torr
Henry factor J: 305.89
Site-model K_H/W0: 10.925 1/Torr
K_H/W0 converted: 0.0819 1/Pa
K_H over DR maximum: 6.904
Mean Boltzmann factor in pore: 1.922e+06
kT ln(mean factor): 0.372 eV
p/ps=0.1: theta sites 0.6650, DR same E 0.7049, DR slope 0.304
p/ps=0.01: theta sites 0.3100, DR same E 0.2470, DR slope 0.607
p/ps=0.001: theta sites 0.0913, DR same E 0.0430, DR slope 0.911
DR fit window p/ps: 0.001 to 0.100
DR fit R^2: 0.99990
DR fitted E: 0.1187 eV
DR fitted W0 / true W0: 0.8422
p* of fitted DR: 6.441e-04 Torr
p=1e-06 Torr: x=17.148, theta sites 1.088e-05
  fitted DR 8.847e-07, sites/fit 1.230e+01
  theta/p: sites 1.088e+01, fitted DR 8.847e-01 1/Torr
p=1e-09 Torr: x=24.055, theta sites 1.092e-08
  fitted DR 1.445e-12, sites/fit 7.562e+03
  theta/p: sites 1.092e+01, fitted DR 1.445e-03 1/Torr
DR heat above vaporization at 1e-9 Torr: 0.6177 eV
Site heat above vaporization at 1e-9 Torr: 0.2203 eV
Henry-limit mean site energy: 0.2203 eV
Lattice sites M: 12; pair attraction: 0.065 eV
Largest slope, uniform attractive lattice: 5.261
Its slope at x=25: 1.0000000
Lateral uptake factor at p*: 4.641
Lateral uptake factor at 1e-6 Torr: 1.000148
Trial site-energy cutoff: 0.25 eV
Fraction of sites above cutoff: 0.00193
K_H with cutoff / without: 0.6776
Second virial coefficient (rough input): -4.0 nm^3
Vapour non-ideality B ps/kT: -0.363 %
Change of K_H for +1 K: -7.64 %
```
